# Chemical Potential from Capacitance Data and the Geometric-Capacitance Error: a program that tests the result

```python
# RESULT UNDER TEST
# Gate voltage V and sheet density n obey  eV = 4 pi e^2 L n + mu(n) + constant,
# with geometric capacitance per area C_g = 1/(4 pi L) (Gaussian units).
# Differential data C = e dn/dV give, by cumulative integration,
#   n - n0 = (1/e) int C dV,   mu - mu0 = e int (1 - C/C_g) dV.
# Using C_g (1+eps) instead of C_g adds to mu the spurious linear term
#   (e^2/C_g) eps/(1+eps) (n - n0).
# Symbols: L = sum of effective distance/permittivity, D = m/(pi hbar^2) density of states,
# R = e^2 D/C_g.  Internal units: nm, eV, V; 1 nm^-2 = 1e14 cm^-2.
# The film is a hard-wall well with one occupied subband and no field behind it.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ellipkm1, expit

# Rough typical inputs for an ultrathin In2O3 channel under a high-permittivity oxide
mass, film_t, film_kappa = 0.20, 2.0, 9.0
oxide_d, oxide_kappa, temperature = 5.0, 16.0, 300.0
barrier, oxide_mass, breakdown = 2.0, 0.20, 4.0       # eV, m_e, MV/cm
trap_density, nonparabolicity = 1e12, 0.3             # 1/(eV cm^2), 1/eV
ac_frequency, noise_fraction = 1e5, 0.002             # Hz, fraction of C_g

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2 in eV nm
hbar2_me = sc.hbar**2 / (sc.m_e * sc.e) * 1e18        # hbar^2/m_e in eV nm^2
kT = sc.k * temperature / sc.e
D = mass / (np.pi * hbar2_me)
to_uF = sc.e * 1e18 * 100                            # nm^-2/V to uF/cm^2
z_near = film_t * (1 / 3 + 5 / (8 * np.pi**2))
L = oxide_d / oxide_kappa + z_near / film_kappa
charging = 4 * np.pi * e2 * L                        # e^2/C_g, eV nm^2
Cg = to_uF / charging
R = charging * D
assert abs(Cg / (sc.epsilon_0 / (L * 1e-9) * 100) - 1) < 1e-8


def density(mu):
    return D * kT * np.logaddexp(0, mu / kT)


def band_mu(n):
    return kT * np.log(np.expm1(n / (D * kT)))


fermi_sum = quad(lambda E: D * expit((0.05 - E) / kT), 0, 1.5, points=[0.05])[0]
assert abs(fermi_sum / density(0.05) - 1) < 1e-7


def solve_band_mu(V, energy):
    return brentq(lambda x: x + energy(density(x)) - V, -1.5, 0.25,
                  xtol=1e-14, rtol=1e-14)


def make_data(V, energy):
    """Equilibrium states and numerically differentiated capacitance."""
    dV = 1e-4
    mu = np.array([solve_band_mu(v, energy) for v in V])
    up = np.array([density(solve_band_mu(v + dV, energy)) for v in V])
    down = np.array([density(solve_band_mu(v - dV, energy)) for v in V])
    return mu, density(mu), (up - down) / (2 * dV) * to_uF


def reconstruct(V, C, assumed_Cg):
    """Return n-n0 in nm^-2 and mu-mu0 in eV."""
    area = cumulative_trapezoid(C, V, initial=0)
    return area / to_uF, V - V[0] - area / assumed_Cg


V = np.linspace(-0.2, 1.0, 241)
step = V[1] - V[0]
mu_true, n_true, C = make_data(V, lambda n: charging * n)
n_rec, mu_rec = reconstruct(V, C, Cg)
recon_error = np.max(np.abs(mu_rec + mu_true[0] - mu_true))
assert recon_error < 1e-4

# Trapezoid error on a coarser grid, compared with its endpoint-derivative law
n_coarse, _ = reconstruct(V[::2], C[::2], Cg)
coarse_error = n_coarse - (n_true[::2] - n_true[0])
C_slope = np.gradient(C, V, edge_order=2)
predicted_error = (2 * step)**2 / 12 * (C_slope[::2] - C_slope[0]) / to_uF
peak = np.argmax(np.abs(coarse_error))
assert abs(coarse_error[peak] / predicted_error[peak] - 1) < 0.05

# Wrong C_g: compare with the known band function, not with another reconstruction
fit_range = n_rec > 0.02
slopes = {}
for eps in (-0.10, -0.02, 0.02):
    _, wrong = reconstruct(V, C, Cg * (1 + eps))
    residual = wrong + mu_true[0] - band_mu(n_rec + n_true[0])
    line = np.polyfit(n_rec[fit_range], residual[fit_range], 1)
    slopes[eps] = line[0]
    expected = charging * eps / (1 + eps)
    assert abs(line[0] / expected - 1) < 0.01
    assert np.max(np.abs(np.polyval(line, n_rec[fit_range])
                         - residual[fit_range])) < 1e-4

top = n_rec > 0.09


def top_slope(n, mu):
    return np.polyfit(n[top], mu[top], 1)[0]


_, mu_plus = reconstruct(V, C, Cg * 1.02)
_, mu_minus = reconstruct(V, C, Cg * 0.98)
slope_true = top_slope(n_rec, mu_rec)
slope_plus, slope_minus = top_slope(n_rec, mu_plus), top_slope(n_rec, mu_minus)
assert abs(slope_true * D - 1) < 0.03
for eps, slope in ((0.02, slope_plus), (-0.02, slope_minus)):
    assert abs(slope * D / (1 + R * eps / (1 + eps)) - 1) < 0.03

# Plateau mistaken for the geometric capacitance
plateau_eps = C[-1] / Cg - 1
critical_eps = -1 / (1 + R)
_, mu_plateau = reconstruct(V, C, C[-1])
slope_plateau = top_slope(n_rec, mu_plateau)
assert abs(plateau_eps / critical_eps - 1) < 0.02
assert abs(slope_plateau * D) < 0.02

# Independent noise at every voltage
rng = np.random.default_rng(7)
noise = rng.normal(0, noise_fraction * Cg, (4000, len(V)))
noise_mu = -np.trapezoid(noise, V, axis=1) / Cg if hasattr(np, "trapezoid") \
    else -np.trapz(noise, V, axis=1) / Cg
noise_law = step * noise_fraction * np.sqrt(len(V) - 1.5)
assert abs(noise_mu.std() / noise_law - 1) < 0.05

# Self-consistent Schroedinger-Poisson level of the film
points = 300
dz = film_t / (points + 1)
kinetic = hbar2_me / (2 * mass * dz**2)


def film_level(n):
    potential = np.zeros(points)
    for _ in range(100):
        E, state = eigh_tridiagonal(2 * kinetic + potential,
                                    -kinetic * np.ones(points - 1),
                                    select='i', select_range=(0, 0))
        beyond = 1 - np.cumsum(state[:, 0]**2)
        new = 4 * np.pi * e2 * n / film_kappa * dz * np.cumsum(
            np.r_[1.0, beyond[:-1]])
        change = np.max(np.abs(new - potential))
        potential = new
        if change < 1e-9:
            return E[0]
    raise RuntimeError("film iteration did not converge")


film_slope = 4 * np.pi * e2 * z_near / film_kappa
numerical_slope = (film_level(1e-3) - film_level(-1e-3)) / 2e-3
assert abs(numerical_slope / film_slope - 1) < 2e-3
density_grid = np.linspace(0, 0.24, 25)
levels = np.array([film_level(n) for n in density_grid])
level_shift = CubicSpline(density_grid, levels - levels[0])
oxide_slope = 4 * np.pi * e2 * oxide_d / oxide_kappa
mu_film, n_film, C_film = make_data(
    V, lambda n: oxide_slope * n + float(level_shift(n)))
n_f, mu_f = reconstruct(V, C_film, Cg)
polarization = level_shift(n_film) - film_slope * n_film
assert np.max(np.abs(mu_f + mu_film[0] - mu_film - polarization)) < 1e-4
assert abs(polarization[-1]) < 0.1 * mu_film[-1]

L_centroid = oxide_d / oxide_kappa + film_t / (2 * film_kappa)
centroid_eps = L / L_centroid - 1
_, mu_c = reconstruct(V, C_film, Cg * (1 + centroid_eps))
part = n_f > 0.01
basis = np.c_[np.ones(part.sum()), n_f[part], n_f[part]**2]
centroid_fit = np.linalg.lstsq(
    basis, (mu_c + mu_film[0] - mu_film)[part], rcond=None)[0]
centroid_slope = 4 * np.pi * e2 * (L - L_centroid)
assert abs(centroid_fit[1] / centroid_slope - 1) < 0.05

# Exchange at the Fermi level: check its angular and radial integral, then recover it
disk = quad(lambda k: 4 * k / (1 + k) * ellipkm1(((1 - k) / (1 + k))**2), 0, 1)[0]
assert abs(disk - 4) < 1e-6


def exchange_mu(n):
    return -2 * e2 * np.sqrt(2 * np.pi * n) / (np.pi * film_kappa)


mu_x, n_x, C_x = make_data(V, lambda n: charging * n + exchange_mu(n))
_, mu_x_rec = reconstruct(V, C_x, Cg)
total_x = mu_x + exchange_mu(n_x)
assert np.max(np.abs(mu_x_rec + total_x[0] - total_x)) < 1e-4
n_top = n_true[-1]
exchange_slope = exchange_mu(n_top) / (2 * n_top)
ratio = exchange_slope / charging
mimic_eps = ratio / (1 - ratio)

# Remaining neglected effects at the end of the sweep
E1 = np.pi**2 * hbar2_me / (2 * mass * film_t**2)
oxide_field = 4 * np.pi * e2 * n_true / oxide_kappa     # V/nm


def leakage(i):
    exponent = 2 * quad(lambda z: np.sqrt(
        2 * oxide_mass * (barrier - oxide_field[i] * z) / hbar2_me), 0, oxide_d)[0]
    attempt = E1 * sc.e / (np.pi * sc.hbar)
    return sc.e * n_true[i] * 1e14 * attempt * np.exp(-exponent)


leak_conductance = (leakage(-1) - leakage(-3)) / (V[-1] - V[-3])
leak_ratio = leak_conductance / (2 * np.pi * ac_frequency * C[-1] * 1e-6)
penetration = 0.5 / np.sqrt(2 * oxide_mass * barrier / hbar2_me)
assert oxide_field[-1] * 10 < breakdown and leak_ratio < 0.01

print(f"In2O3 film: mass {mass:.2f} m_e, thickness {film_t:.1f} nm, kappa {film_kappa:.1f}")
print(f"Gate oxide: thickness {oxide_d:.1f} nm, kappa {oxide_kappa:.1f}")
print(f"Temperature {temperature:.0f} K; kT {kT*1e3:.2f} meV")
print(f"Sweep {V[0]:.1f} to {V[-1]:.1f} V; step {step*1e3:.1f} mV; points {len(V)}")
print(f"Effective film distance {z_near:.4f} nm; centroid {film_t/2:.4f} nm")
print(f"Electrostatic length L {L:.4f} nm")
print(f"Geometric capacitance {Cg:.4f} uF/cm2")
print(f"e^2/C_g {charging:.4f} eV nm2; 1/D {1/D:.4f} eV nm2; R {R:.3f}")
print(f"Density of states D {D*1e14:.3e} 1/(eV cm2)")
print(f"Starting density n0 {n_true[0]*1e14:.3e} cm^-2; mu0 {mu_true[0]:.5f} eV")
print("Table: V(V), C(uF/cm2), n-n0(1e12 cm^-2), mu(meV), mu +2%, mu -2%")
for i in range(40, len(V), 40):
    values = (mu_rec[i], mu_plus[i], mu_minus[i])
    shown = [(x + mu_true[0]) * 1e3 for x in values]
    print(f"{V[i]:.1f} {C[i]:.4f} {n_rec[i]*100:.3f} "
          f"{shown[0]:.2f} {shown[1]:.2f} {shown[2]:.2f}")
print(f"Largest reconstruction error, correct C_g: {recon_error*1e3:.4f} meV")
print(f"Peak density error, {2*step*1e3:.0f} mV step: {coarse_error[peak]*1e14:.3e} cm^-2")
print(f"  endpoint-derivative law: {predicted_error[peak]*1e14:.3e} cm^-2")
for eps, slope in slopes.items():
    print(f"C_g error {eps*100:+.0f}%: fitted slope {slope:+.4f}, "
          f"formula {charging*eps/(1+eps):+.4f} eV nm2")
print(f"Top-range dmu/dn: true C_g {slope_true:.4f}, +2% {slope_plus:.4f}, "
      f"-2% {slope_minus:.4f} eV nm2")
print(f"Apparent masses: true C_g {np.pi*hbar2_me/slope_true:.4f}, "
      f"+2% {np.pi*hbar2_me/slope_plus:.4f}, -2% {np.pi*hbar2_me/slope_minus:.4f} m_e")
print(f"C_g error for zero degenerate slope: {critical_eps*100:.2f}%")
print(f"Plateau used as C_g: error {plateau_eps*100:.2f}%, "
      f"top slope {slope_plateau:.4f} eV nm2")
print(f"Noise per point {noise_fraction*100:.1f}% of C_g: final mu error "
      f"{noise_mu.std()*1e3:.4f} meV, law {noise_law*1e3:.4f} meV")
print(f"Centroid used: C_g error {centroid_eps*100:.2f}%")
print(f"  fitted linear term {centroid_fit[1]:.4f}, formula {centroid_slope:.4f} eV nm2")
print(f"Film polarization shift at 1 V: {polarization[-1]*1e3:.3f} meV")
print(f"Ideal 2D exchange at 1 V density: {exchange_mu(n_top)*1e3:.2f} meV")
print(f"  its slope {exchange_slope:.4f} eV nm2; imitating C_g error {mimic_eps*100:.2f}%")
print(f"Nonparabolicity {nonparabolicity:.1f}/eV, mass taken at subband edge: mu shift about "
      f"{-nonparabolicity*(n_top/D)**2*1e3:.2f} meV")
print(f"Trap density {trap_density:.1e} 1/(eV cm2); ratio to D {trap_density/(D*1e14):.4f}")
print(f"Second-subband spacing (hard walls, parabolic band) {3*E1:.3f} eV; first confinement energy {E1:.3f} eV")
print(f"Oxide field {oxide_field[-1]*10:.3f} MV/cm; rough breakdown {breakdown:.1f} MV/cm")
print(f"Barrier {barrier:.1f} eV above subband level, oxide mass {oxide_mass:.2f} m_e: "
      f"leakage {leakage(-1):.2e} A/cm2")
print(f"Leakage conductance/(omega C) at {ac_frequency/1e3:.0f} kHz: {leak_ratio:.2e}")
print(f"Density penetration length {penetration:.3f} nm; 0.1 nm film-distance "
      f"error changes L by {0.1/film_kappa/L*100:.2f}%")
print("success")
```

Output:

```
In2O3 film: mass 0.20 m_e, thickness 2.0 nm, kappa 9.0
Gate oxide: thickness 5.0 nm, kappa 16.0
Temperature 300 K; kT 25.85 meV
Sweep -0.2 to 1.0 V; step 5.0 mV; points 241
Effective film distance 0.7933 nm; centroid 1.0000 nm
Electrostatic length L 0.4006 nm
Geometric capacitance 2.2100 uF/cm2
e^2/C_g 7.2497 eV nm2; 1/D 1.1969 eV nm2; R 6.057
Density of states D 8.355e+13 1/(eV cm2)
Starting density n0 9.404e+08 cm^-2; mu0 -0.20007 eV
Table: V(V), C(uF/cm2), n-n0(1e12 cm^-2), mu(meV), mu +2%, mu -2%
0.0 1.2175 0.488 -35.44 -34.75 -36.16
0.2 1.7800 2.483 19.89 23.43 16.22
0.4 1.8642 4.770 54.10 60.88 47.04
0.6 1.8865 7.114 84.18 94.30 73.66
0.8 1.8934 9.474 113.09 126.55 99.07
1.0 1.8957 11.839 141.61 158.44 124.10
Largest reconstruction error, correct C_g: 0.0108 meV
Peak density error, 10 mV step: 5.947e+08 cm^-2
  endpoint-derivative law: 5.932e+08 cm^-2
C_g error -10%: fitted slope -0.8055, formula -0.8055 eV nm2
C_g error -2%: fitted slope -0.1479, formula -0.1480 eV nm2
C_g error +2%: fitted slope +0.1422, formula +0.1422 eV nm2
Top-range dmu/dn: true C_g 1.2071, +2% 1.3492, -2% 1.0591 eV nm2
Apparent masses: true C_g 0.1983, +2% 0.1774, -2% 0.2260 m_e
C_g error for zero degenerate slope: -14.17%
Plateau used as C_g: error -14.22%, top slope 0.0051 eV nm2
Noise per point 0.2% of C_g: final mu error 0.1541 meV, law 0.1548 meV
Centroid used: C_g error -5.42%
  fitted linear term -0.4161, formula -0.4155 eV nm2
Film polarization shift at 1 V: -4.036 meV
Ideal 2D exchange at 1 V density: -87.85 meV
  its slope -0.3710 eV nm2; imitating C_g error -4.87%
Nonparabolicity 0.3/eV, mass taken at subband edge: mu shift about -6.03 meV
Trap density 1.0e+12 1/(eV cm2); ratio to D 0.0120
Second-subband spacing (hard walls, parabolic band) 1.410 eV; first confinement energy 0.470 eV
Oxide field 1.339 MV/cm; rough breakdown 4.0 MV/cm
Barrier 2.0 eV above subband level, oxide mass 0.20 m_e: leakage 6.55e-05 A/cm2
Leakage conductance/(omega C) at 100 kHz: 2.20e-04
Density penetration length 0.154 nm; 0.1 nm film-distance error changes L by 2.77%
success
```
